# Electronic Born Charge of an Undimerised Rice–Mele Chain: a numerical check

```python
"""Electronic Born charge of a half-filled Rice-Mele chain at zero dimerisation.

Sites A (+Delta) and B (-Delta) alternate at spacing d; cell length a = 2d.
Moving B by u makes its left/right hoppings t - alpha*u and t + alpha*u.
Result under test, in units of e, for two electrons per cell:
  Z_B = -(n_B + zeta),  n_B = 1 + 2 Delta K/(pi W),
  zeta = 2 alpha d W/(pi t Delta) * [E - (Delta/W)^2 K],
with W^2 = Delta^2 + 4t^2 and elliptic parameter m = 4t^2/W^2.
For Delta -> 0, zeta -> 4 alpha d/(pi Delta).
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ellipe, ellipkm1

d = 0.20
a = 2 * d
t = 2.0
alpha = 30.0
Delta = 1.6
area = 0.16
bare_spring = 2000.0
mass_u = 12.0
temperature = 358.0
field_MV_cm = 1.0
exchange_V = 1.0
xi = 0.01


def elliptic_data(gap_half):
    W = np.sqrt(gap_half**2 + 4 * t**2)
    m1 = (gap_half / W)**2
    return W, m1, ellipkm1(m1), ellipe(1 - m1)


def carried_number(gap_half):
    W, m1, K, E = elliptic_data(gap_half)
    return 1 + 2 * gap_half * K / (np.pi * W)


def transfer_charge(gap_half):
    W, m1, K, E = elliptic_data(gap_half)
    return 2 * alpha * d * W / (np.pi * t * gap_half) * (E - m1 * K)


def leading_charge(gap_half):
    return 4 * alpha * d / (np.pi * gap_half)


def bond_susceptibility(gap_half):
    W, m1, K, E = elliptic_data(gap_half)
    return 2 * (K - E) / (np.pi * W * (1 - m1))


def bloch_states(t_left, t_right, gap_half, nk):
    ka = 2 * np.pi * np.arange(nk) / nk
    H = np.zeros((nk, 2, 2), complex)
    H[:, 0, 0] = gap_half
    H[:, 1, 1] = -gap_half
    H[:, 0, 1] = -(t_left + t_right * np.exp(-1j * ka))
    H[:, 1, 0] = H[:, 0, 1].conj()
    energy, vectors = np.linalg.eigh(H)
    return ka, energy[:, 0], vectors[:, :, 0]


def wannier_center(gap_half, move_A=0.0, move_B=0.0, nk=2000,
                   carry_sites=True):
    """Wilson-loop centre per spin; the ideal B site is the origin."""
    shift = move_B - move_A
    _, _, c = bloch_states(t - alpha * shift, t + alpha * shift,
                           gap_half, nk)
    positions = np.array([-d, 0.0])
    if carry_sites:
        positions += np.array([move_A, move_B])
    phase = np.exp(-1j * 2 * np.pi * positions / (a * nk))
    links = np.sum(c.conj() * phase * np.roll(c, -1, axis=0), axis=1)
    return -a * np.angle(np.prod(links / abs(links))) / (2 * np.pi)


def charge_at(u, gap_half=Delta, step=1e-5):
    upper = wannier_center(gap_half, move_B=u + step)
    lower = wannier_center(gap_half, move_B=u - step)
    return -2 * (upper - lower) / (2 * step)


def open_chain_dipole(cells, u, offdiag=0.0):
    """Sum of electron positions in a finite chain, both spins."""
    n = 2 * cells
    site = np.arange(n)
    H = np.diag(np.where(site % 2 == 0, Delta, -Delta).astype(float))
    X = np.diag(site * d + u * (site % 2))
    for j in range(n - 1):
        hop = t - alpha * u if j % 2 == 0 else t + alpha * u
        H[j, j + 1] = H[j + 1, j] = -hop
        sign = -1 if j % 2 == 0 else 1
        X[j, j + 1] = X[j + 1, j] = sign * offdiag
    occupied = np.linalg.eigh(H)[1][:, :cells]
    return 2 * np.sum(occupied * (X @ occupied))


def open_chain_charge(offdiag=0.0, step=1e-4):
    slopes = []
    for cells in (40, 60):
        plus = open_chain_dipole(cells, step, offdiag)
        minus = open_chain_dipole(cells, -step, offdiag)
        slopes.append((plus - minus) / (2 * step))
    return -(slopes[1] - slopes[0]) / 20


def band_energy(u, gap_half):
    _, energy, _ = bloch_states(t - alpha * u, t + alpha * u,
                                gap_half, 2000)
    return 2 * energy.mean()


# Born charge: periodic chain, open chain, and displacement of A instead.
n_B = carried_number(Delta)
zeta = transfer_charge(Delta)
Z_B = -(n_B + zeta)
Z_loop = charge_at(0.0)
Z_open = open_chain_charge()
assert abs(Z_loop - Z_B) < 1e-4
assert abs(Z_open - Z_B) < 1e-3
_, _, c0 = bloch_states(t, t, Delta, 2000)
assert abs(2 * np.mean(abs(c0[:, 1])**2) - n_B) < 1e-9
h = 1e-5
Z_A = -2 * (wannier_center(Delta, move_A=h)
            - wannier_center(Delta, move_A=-h)) / (2 * h)
assert abs(Z_A + (2 - n_B - zeta)) < 1e-4

# Inverse law from Wilson loops, without using the elliptic formula.
small_gaps = (0.04, 0.02)
small_charges = []
for g in small_gaps:
    h = 0.005 * g / alpha
    difference = (wannier_center(g, move_B=h, nk=40000, carry_sites=False)
                  - wannier_center(g, move_B=-h, nk=40000,
                                   carry_sites=False))
    small_charges.append(difference / h)
power = (np.log(small_charges[1] / small_charges[0])
         / np.log(small_gaps[1] / small_gaps[0]))
assert abs(power + 1) < 3e-3
assert abs(small_charges[1] / leading_charge(0.02) - 1) < 2e-3
g = 0.05
correction = -(g**2 / (8 * t**2)) * (np.log(8 * t / g) - 0.5)
actual_correction = transfer_charge(g) / leading_charge(g) - 1
assert abs(actual_correction / correction - 1) < 0.01

# Finite displacement and the opposite order of limits.
for g, u in ((0.02, 0.001), (1e-4, 0.05 / alpha)):
    moved = wannier_center(g, move_B=u, nk=40000, carry_sites=False)
    predicted = a * np.arctan(2 * alpha * u / g) / (2 * np.pi)
    assert abs(moved / predicted - 1) < 3e-3
saturated_shift = moved
assert abs(saturated_shift / (d / 2) - 1) < 3e-3

# Electronic stiffness and loss of the undimerised state.
s = bond_susceptibility(Delta)
electronic_spring = -8 * alpha**2 * s
h = 1e-4
numeric_spring = (band_energy(h, Delta) - 2 * band_energy(0, Delta)
                  + band_energy(-h, Delta)) / h**2
assert abs(numeric_spring / electronic_spring - 1) < 1e-3
g = 0.02
s_log = (np.log(8 * t / g) - 1) / (np.pi * t)
assert abs(bond_susceptibility(g) / s_log - 1) < 1e-3
critical_Delta = brentq(
    lambda x: bare_spring - 8 * alpha**2 * bond_susceptibility(x), 0.05, 3)
for factor, expected_sign in ((0.9, -1), (1.1, 1)):
    g = factor * critical_Delta
    u = 1e-3
    change = (band_energy(u, g) - band_energy(0, g)
              + 0.5 * bare_spring * u**2)
    assert change * expected_sign > 0

# Exchange feedback, solved self-consistently at fixed mean hopping and Delta.
bare_modulation = 1e-4
modulation = bare_modulation
for _ in range(50):
    ka, _, c = bloch_states(t - modulation, t + modulation, Delta, 400)
    coherence = c[:, 0].conj() * c[:, 1]
    b_left = np.mean(coherence.real)
    b_right = np.mean((coherence * np.exp(-1j * ka)).real)
    modulation = bare_modulation + exchange_V * (b_right - b_left) / 2
exchange_factor = 1 / (1 - exchange_V * s)
assert abs(modulation / bare_modulation / exchange_factor - 1) < 1e-4

# Effect of an intersite position matrix element.
position_change = -8 * xi * alpha * s
open_change = open_chain_charge(xi) - Z_open
assert abs(open_change - position_change) < 1e-3

# Lattice response at fixed macroscopic field.
field_V_nm = field_MV_cm * 0.1
spring = bare_spring + electronic_spring
assert spring > 0
u_field = Z_B * field_V_nm / spring
to_uC_cm2 = const.e * 1e18 * 1e6 / 1e4
volume = a * area
P_linear = Z_B * u_field / volume * to_uC_cm2
P_finite = (-2 * (wannier_center(Delta, move_B=u_field)
                 - wannier_center(Delta)) / volume * to_uC_cm2)
field_SI = field_MV_cm * 1e8
chi_lattice = P_linear * 1e-2 / (const.epsilon_0 * field_SI)
spring_SI = spring * const.e / 1e-18
chi_direct = ((Z_B * const.e)**2
              / (const.epsilon_0 * volume * 1e-27 * spring_SI))
assert abs(chi_lattice / chi_direct - 1) < 1e-10

# Zero-point and thermal motion of one relative coordinate, harmonic only.
mass = mass_u * const.atomic_mass
omega = np.sqrt(spring_SI / mass)
phonon_eV = const.hbar * omega / const.e
kT = const.k * temperature / const.e
u_rms = np.sqrt(const.hbar / (2 * mass * omega)
                / np.tanh(phonon_eV / (2 * kT))) * 1e9
levels = np.arange(400)
weights = np.exp(-levels * phonon_eV / kT)
square_sum = (const.hbar / (2 * mass * omega)
              * np.sum(weights * (2 * levels + 1)) / weights.sum())
assert abs(np.sqrt(square_sum) * 1e9 / u_rms - 1) < 1e-9
Z_rms = charge_at(u_rms)
thermal_deficit = 2 / (np.exp(Delta / kT) + 1)


def tunnelling_exponent(gap_half, force):
    return np.pi * gap_half**2 / (2 * t * d * force)


# Test interband tunnelling by time evolution through the gap minimum.
test_gap, test_force, steps = 0.4, 0.5, 8000
state = np.linalg.eigh(np.array([[test_gap, -2 * t],
                                 [-2 * t, -test_gap]]))[1][:, 0]
state = state.astype(complex)
dx = np.pi / steps
for x in (np.arange(steps) + 0.5) * dx:
    off = -2 * t * np.cos(x)
    H = np.array([[test_gap, off], [off, -test_gap]])
    energy = np.hypot(test_gap, off)
    angle = energy * dx / (test_force * d)
    state = np.cos(angle) * state - 1j * np.sin(angle) / energy * (H @ state)
final_upper = np.linalg.eigh(np.array([[test_gap, 2 * t],
                                       [2 * t, -test_gap]]))[1][:, 1]
transition = abs(np.vdot(final_upper, state))**2
assert abs(transition - np.exp(-tunnelling_exponent(
    test_gap, test_force))) < 0.015
exponent = tunnelling_exponent(Delta, field_V_nm)

print(f"Site spacing d: {d:.2f} nm; cell length a: {a:.2f} nm")
print(f"Hopping t: {t:.2f} eV; slope alpha: {alpha:.1f} eV/nm")
print(f"Staggered energy Delta: {Delta:.2f} eV; gap: {2*Delta:.2f} eV")
print(f"Area per chain: {area:.2f} nm^2; reduced mass: {mass_u:.1f} u")
W, m1, K, E = elliptic_data(Delta)
print(f"W: {W:.4f} eV; elliptic parameter m: {1-m1:.5f}")
print(f"Elliptic K: {K:.5f}; elliptic E: {E:.5f}")
print(f"Electrons carried by B, n_B: {n_B:.4f}")
print(f"Transfer charge zeta: {zeta:.4f} (units of e)")
print(f"Leading inverse law for zeta: {leading_charge(Delta):.4f} (e)")
print(f"Born charge Z_B, formula: {Z_B:.4f} e")
print(f"Born charge Z_B, Wilson loop: {Z_loop:.4f} e")
print(f"Born charge Z_B, open chain: {Z_open:.4f} e")
print(f"Electronic Born charge Z_A, Wilson loop: {Z_A:.4f} e")
print("Delta (eV) | n_B | zeta (e) | Z_B (e) | zeta/leading law")
for g in (1.6, 0.8, 0.4, 0.2, 0.1):
    n, z = carried_number(g), transfer_charge(g)
    print(f"{g:.2f} | {n:.4f} | {z:.3f} | {-(n+z):.3f} | "
          f"{z/leading_charge(g):.5f}")
print(f"Measured power of Delta in small-gap loops: {power:.5f}")
print(f"Centre shift at fixed u, Delta=0.0001 eV: {saturated_shift:.5f} nm")
print(f"Bond susceptibility s: {s:.5f} 1/eV")
print(f"Bare spring: {bare_spring:.1f} eV/nm^2")
print(f"Electronic spring: {electronic_spring:.1f} eV/nm^2")
print(f"Net spring: {spring:.1f} eV/nm^2")
print(f"Delta at loss of undimerised state: {critical_Delta:.4f} eV")
print(f"Applied macroscopic field: {field_MV_cm:.1f} MV/cm")
print(f"Linear-response displacement of B in field: {u_field:.6f} nm")
print(f"Linear polarization: {P_linear:.4f} uC/cm^2")
print(f"Finite-displacement polarization at linear-response u: {P_finite:.4f} uC/cm^2")
print(f"Lattice susceptibility: {chi_lattice:.3f} (dimensionless)")
print(f"Temperature of use: {temperature:.1f} K; kT: {kT:.5f} eV")
print(f"Oscillator quantum: {phonon_eV*1000:.2f} meV")
print(f"Harmonic RMS displacement: {u_rms:.5f} nm")
print(f"2 alpha u_rms/Delta: {2*alpha*u_rms/Delta:.4f}")
print(f"Born charge at rms displacement: {Z_rms:.4f} e")
print(f"Thermal occupation deficit at band edge: {thermal_deficit:.2e}")
print(f"Landau-Zener estimate of tunnelling exponent at applied field: {exponent:.2f}")
print(f"Exchange strength V: {exchange_V:.2f} eV")
print(f"Exchange factor on zeta: {exchange_factor:.4f}")
print(f"Z_B with exchange factor, t and Delta held: {-(n_B+zeta*exchange_factor):.4f} e")
print(f"Intersite position element: {xi:.3f} nm")
print(f"Its change of Z_B: {position_change:.4f} e")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Site spacing d: 0.20 nm; cell length a: 0.40 nm
Hopping t: 2.00 eV; slope alpha: 30.0 eV/nm
Staggered energy Delta: 1.60 eV; gap: 3.20 eV
Area per chain: 0.16 nm^2; reduced mass: 12.0 u
W: 4.3081 eV; elliptic parameter m: 0.86207
Elliptic K: 2.42784; elliptic E: 1.13445
Electrons carried by B, n_B: 1.5740
Transfer charge zeta: 4.1118 (units of e)
Leading inverse law for zeta: 4.7746 (e)
Born charge Z_B, formula: -5.6858 e
Born charge Z_B, Wilson loop: -5.6858 e
Born charge Z_B, open chain: -5.6858 e
Electronic Born charge Z_A, Wilson loop: 3.6858 e
Delta (eV) | n_B | zeta (e) | Z_B (e) | zeta/leading law
1.60 | 1.5740 | 4.112 | -5.686 | 0.86117
0.80 | 1.3789 | 9.078 | -10.457 | 0.95065
0.40 | 1.2344 | 18.795 | -20.029 | 0.98410
0.20 | 1.1394 | 38.012 | -39.151 | 0.99515
0.10 | 1.0808 | 76.285 | -77.366 | 0.99857
Measured power of Delta in small-gap loops: -1.00028
Centre shift at fixed u, Delta=0.0001 eV: 0.09994 nm
Bond susceptibility s: 0.22171 1/eV
Bare spring: 2000.0 eV/nm^2
Electronic spring: -1596.3 eV/nm^2
Net spring: 403.7 eV/nm^2
Delta at loss of undimerised state: 1.0788 eV
Applied macroscopic field: 1.0 MV/cm
Linear-response displacement of B in field: -0.001408 nm
Linear polarization: 2.0046 uC/cm^2
Finite-displacement polarization at linear-response u: 2.0031 uC/cm^2
Lattice susceptibility: 22.641 (dimensionless)
Temperature of use: 358.0 K; kT: 0.03085 eV
Oscillator quantum: 37.50 meV
Harmonic RMS displacement: 0.00925 nm
2 alpha u_rms/Delta: 0.3470
Born charge at rms displacement: -5.1870 e
Thermal occupation deficit at band edge: 5.98e-23
Landau-Zener estimate of tunnelling exponent at applied field: 100.53
Exchange strength V: 1.00 eV
Exchange factor on zeta: 1.2849
Z_B with exchange factor, t and Delta held: -6.8571 e
Intersite position element: 0.010 nm
Its change of Z_B: -0.5321 e
ALL CHECKS PASSED
```
